# Why BFGS Misses a Saddle's Unstable Mode and SR1 Can Find It: verification in Python

```python
"""
Result under test: a BFGS model Hessian B that starts positive definite and
accepts only pairs with s.y > 0 stays positive definite, so it never shows the
unstable mode of a saddle. The symmetric rank-one (SR1) update can show it, and
on a quadratic surface recovers the true Hessian H from n independent steps,
even when every step has positive curvature, provided that no SR1 denominator
vanishes.
Symbols: s = step, y = gradient change, H = true Hessian, B = model Hessian.
Example: model oxygen hop in silicon; lengths in nm, energies in eV.
u = hop coordinate, v and w = transverse coordinates, saddle at the origin.
"""
import numpy as np
from scipy import constants as const

rng = np.random.default_rng(7)
eig = np.linalg.eigvalsh
norm = np.linalg.norm


def bfgs(B, s, y):
    Bs = B @ s
    return B - np.outer(Bs, Bs) / (s @ Bs) + np.outer(y, y) / (s @ y)


def sr1(B, s, y):
    r = y - B @ s
    return B + np.outer(r, r) / (r @ s)


def negatives(M):
    return int(np.sum(eig(M) < 0))


def random_spd(n):
    Q = np.linalg.qr(rng.normal(size=(n, n)))[0]
    M = Q @ np.diag(rng.uniform(0.5, 5.0, n)) @ Q.T
    return (M + M.T) / 2


def random_saddle(n):
    Q = np.linalg.qr(rng.normal(size=(n, n)))[0]
    d = rng.uniform(0.5, 5.0, n)
    d[0] = -rng.uniform(0.5, 2.0)
    M = Q @ np.diag(d) @ Q.T
    return (M + M.T) / 2


# ---- BFGS chains on saddles: positive definite, bounded away from H ----
for trial in range(200):
    n = int(rng.integers(2, 7))
    H = random_saddle(n)
    B = random_spd(n)
    accepted = 0
    while accepted < 10:
        s = rng.normal(size=n)
        y = H @ s
        if s @ y < 0.2 * norm(s) * norm(y):
            continue
        new = bfgs(B, s, y)
        ratio = np.linalg.det(new) / np.linalg.det(B)
        assert np.isclose(ratio, (s @ y) / (s @ B @ s), rtol=1e-5)
        B = new
        accepted += 1
        assert eig(B)[0] > 0
        assert norm(B - H, 2) > -eig(H)[0]
    # with a positive definite B held fixed, steps -inv(B) @ gradient are repelled
    # from the saddle along at least one direction
    assert np.linalg.eigvals(np.linalg.solve(B, H)).real.min() < 0

# ---- BFGS given a negative-curvature pair: exactly one negative mode ----
for trial in range(300):
    n = int(rng.integers(2, 7))
    B, s, y = random_spd(n), rng.normal(size=n), rng.normal(size=n)
    if s @ y > 0:
        y = -y
    if abs(s @ y) > 0.05 * norm(s) * norm(y):
        assert negatives(bfgs(B, s, y)) == 1

# ---- SR1: when does a positive definite B gain a negative eigenvalue? ----
cases = {"b<=0": 0, "0<b<a, b<c": 0, "0<b<a, b>c": 0, "b>a": 0}
for trial in range(4000):
    n = int(rng.integers(2, 6))
    B, s = random_spd(n), rng.normal(size=n)
    y = rng.uniform(-1, 2) * (B @ s) + rng.uniform(0, 1) * rng.normal(size=n)
    a, b, c = s @ B @ s, s @ y, y @ np.linalg.solve(B, y)
    if min(abs(b - a), abs(c - b)) < 1e-2 * a:
        continue
    new = sr1(B, s, y)
    ratio = np.linalg.det(new) / np.linalg.det(B)
    assert np.isclose(ratio, (c - b) / (b - a), rtol=1e-6)
    assert negatives(new) == int(b < a and b < c)
    if b <= 0:
        cases["b<=0"] += 1
    elif b > a:
        cases["b>a"] += 1
    elif b < c:
        cases["0<b<a, b<c"] += 1
    else:
        cases["0<b<a, b>c"] += 1
assert min(cases.values()) > 20

# ---- SR1 recovers H from positive-curvature pairs; BFGS cannot ----
recovered = 0
for trial in range(300):
    n = 5
    H, B = random_saddle(n), random_spd(n)
    C = B.copy()
    steps = []
    while len(steps) < n:
        s = rng.normal(size=n)
        if s @ H @ s > 0.2 * norm(s) * norm(H @ s):
            steps.append(s / norm(s))
    S = np.array(steps).T
    usable = np.linalg.svd(S, compute_uv=False)[-1] > 0.05
    for s in steps:
        r = H @ s - B @ s
        if abs(r @ s) < 0.02 * norm(r):
            usable = False
            break
        B, C = sr1(B, s, H @ s), bfgs(C, s, H @ s)
    if usable:
        recovered += 1
        assert norm(B - H) < 1e-6 * norm(H)
        assert negatives(B) == 1 and negatives(C) == 0
        assert norm((C - H) @ S) > 1e-3
assert recovered > 50

# ---- Model surface for the worked example ----
barrier, period, slope = 2.5, 0.17, 0.5       # eV, nm, dimensionless
k_v, k_w, k_start = 3000.0, 5000.0, 3000.0    # eV/nm^2
K = 2 * np.pi / period


def energy(x):
    u, v, w = x
    return (barrier / 2 * (1 + np.cos(K * u))
            + k_v / 2 * (v - slope * u) ** 2 + k_w / 2 * w ** 2)


def gradient(x):
    u, v, w = x
    pull = k_v * (v - slope * u)
    return np.array([-barrier / 2 * K * np.sin(K * u) - slope * pull,
                     pull, k_w * w])


def hessian(x):
    top = -barrier / 2 * K ** 2 * np.cos(K * x[0]) + k_v * slope ** 2
    return np.array([[top, -slope * k_v, 0], [-slope * k_v, k_v, 0],
                     [0, 0, k_w]])


saddle = np.zeros(3)
well = np.array([period / 2, slope * period / 2, 0.0])
H = hessian(saddle)
I3 = np.eye(3)
h = 1e-4
point = np.array([0.013, -0.004, 0.006])
fd_grad = [(energy(point + h * e) - energy(point - h * e)) / (2 * h) for e in I3]
assert np.allclose(fd_grad, gradient(point), atol=1e-2)
for place in (saddle, well):
    fd = np.array([[(energy(place + h * (e + f)) - energy(place + h * (e - f))
                     - energy(place - h * (e - f)) + energy(place - h * (e + f)))
                    / (4 * h * h) for f in I3] for e in I3])
    assert np.allclose(fd, hessian(place), atol=0.1)
    assert norm(gradient(place)) < 1e-9
assert negatives(H) == 1 and negatives(hessian(well)) == 0
modes, vectors = np.linalg.eigh(H)
unstable = vectors[:, 0]

# ---- Three positive-curvature steps feed both updates ----
start = np.array([-0.003, 0.002, 0.001])
moves = 0.004 * np.array([[1, -1, 0], [0, 1, 1], [1, 1, 1.0]])


def walk(scale=1.0, noise=0.0):
    x = scale * start
    g = gradient(x) + noise * rng.normal(size=3)
    pairs = []
    for s in scale * moves:
        x = x + s
        g_new = gradient(x) + noise * rng.normal(size=3)
        pairs.append((s, g_new - g))
        g = g_new
    return x, pairs


def build(update, pairs):
    history = [k_start * I3]
    for s, y in pairs:
        history.append(update(history[-1], s, y))
    return history


end, pairs = walk()
assert all(s @ y > 0 for s, y in pairs)
hist_b, hist_s = build(bfgs, pairs), build(sr1, pairs)
B_bfgs, B_sr1 = hist_b[-1], hist_s[-1]
assert all(negatives(B) == 0 for B in hist_b)
assert negatives(B_sr1) == 1
quadratic = [(s, H @ s) for s in moves]
B_quad = build(sr1, quadratic)[-1]
assert norm(B_quad - H) < 1e-8 * norm(H)
units = np.array([s / norm(s) for s in moves])
cross = units @ H @ units.T
assert np.all(np.diag(cross) > 0) and negatives(cross) == 1
overlap = abs(np.linalg.eigh(B_sr1)[1][:, 0] @ unstable)
assert overlap > 0.98

# anharmonic error of SR1 falls as the square of the scale on this even surface
err_full = norm(B_sr1 - H, 2)
err_half = norm(build(sr1, walk(0.5)[1])[-1] - H, 2)
assert 3.5 < err_full / err_half < 4.5


def residuals(B):
    return [norm(B @ s - y) / norm(y) for s, y in pairs]


res_b, res_s = residuals(B_bfgs), residuals(B_sr1)
assert max(res_b) > 0.05 and res_b[-1] < 1e-10 and max(res_s) < 0.05

# ---- Error factors near the saddle for full steps ----
factor_b = np.linalg.eigvals(I3 - np.linalg.solve(B_bfgs, H)).real.max()
factor_s = np.abs(np.linalg.eigvals(I3 - np.linalg.solve(B_sr1, H))).max()
assert factor_b > 1 and factor_s < 1

# ---- Search with the SR1 matrix held fixed ----
x_s, count_s = end.copy(), 0
while norm(gradient(x_s)) > 1e-4 and count_s < 100:
    x_s = x_s - np.linalg.solve(B_sr1, gradient(x_s))
    count_s += 1
assert norm(x_s) < 1e-6 and abs(energy(x_s) - barrier) < 1e-8

# ---- Descent with BFGS, updated at every positive-curvature step ----
x_b, B, count_b, skipped = end.copy(), B_bfgs.copy(), 0, 0
while norm(gradient(x_b)) > 1e-4 and count_b < 500:
    g = gradient(x_b)
    p = -np.linalg.solve(B, g)
    p *= min(1.0, 0.02 / norm(p))
    assert g @ p < 0
    t = 1.0
    while energy(x_b + t * p) > energy(x_b) + 1e-4 * t * (g @ p) and t > 1e-10:
        t /= 2
    s = t * p
    y = gradient(x_b + s) - g
    if s @ y > 1e-3 * norm(s) * norm(y):
        B = bfgs(B, s, y)
    else:
        skipped += 1
    assert eig(B)[0] > 0
    x_b = x_b + s
    count_b += 1
assert norm(gradient(x_b)) <= 1e-4 and energy(x_b) < 1e-8

# ---- A false negative SR1 mode at a true minimum ----
H_well = hessian(well)
well_modes, well_vecs = np.linalg.eigh(H_well)
s_false = well_vecs[:, 0] + well_vecs[:, 1]
false_low = eig(sr1(k_start * I3, s_false, H_well @ s_false))[0]
assert well_modes[0] > 0 and false_low < 0

# ---- Gradient noise, an added spring and tunnelling in this model ----
noise = 0.1                                   # eV/nm per gradient component
noisy = [eig(build(sr1, walk(noise=noise)[1])[-1]) for _ in range(500)]
lows = np.array([e[0] for e in noisy])
share = np.mean([np.sum(e < 0) == 1 for e in noisy])
assert share > 0.9

k_lattice = 10000.0                           # eV/nm^2, illustrative spring
# The added coordinate z couples to the others only through the combination
# v - slope*u - z, in which v is already free to relax, so
# the barrier is unchanged and the shift is no estimate of relaxation in silicon.
link = np.array([-slope, 1.0, 0.0, -1.0])
H4 = k_v * np.outer(link, link)
H4[0, 0] -= barrier / 2 * K ** 2
H4[2, 2] += k_w
H4[3, 3] += k_lattice
assert negatives(H4) == 1
mass_O, mass_Si = 15.999 * const.atomic_mass, 28.085 * const.atomic_mass


def barrier_quantum(M, masses):
    root = np.sqrt(np.array(masses))
    D = M * const.e / 1e-18 / np.outer(root, root)
    return const.hbar * np.sqrt(-eig(D)[0])   # joule


q_rigid = barrier_quantum(H, [mass_O] * 3)
q_soft = barrier_quantum(H4, [mass_O] * 3 + [mass_Si])
temperature = 1300.0
crossover = q_rigid / (2 * np.pi * const.k)
wigner = 1 + (q_rigid / (const.k * temperature)) ** 2 / 24


def row(values, digits=1):
    return "  ".join(f"{z:.{digits}f}" for z in values)


print(f"Barrier: {barrier} eV; period along u: {period} nm; slope c: {slope}")
print(f"k_v, k_w, initial B diagonal: {k_v:.0f}, {k_w:.0f}, {k_start:.0f} eV/nm^2")
print(f"Distance between neighbouring minima: {2 * norm(well):.4f} nm")
print("True saddle Hessian, rows (eV/nm^2):")
for line in H:
    print("  ", row(line))
print("Its eigenvalues (eV/nm^2):", row(modes))
print("Unstable unit vector (u,v,w):", row(unstable, 4))
print("Start point (nm):", row(start, 4))
for i, (s, y) in enumerate(pairs, 1):
    print(f"Step {i} (nm): {row(s, 4)}; s.y/s.s = {s @ y / (s @ s):.1f} eV/nm^2")
s1, y1 = pairs[0]
print("First pair, a,b,c over s.s (eV/nm^2):",
      row(np.array([k_start * s1 @ s1, s1 @ y1, y1 @ y1 / k_start]) / (s1 @ s1)))
print("Unit-step matrix of s_i.H.s_j, rows (eV/nm^2):")
for line in cross:
    print("  ", row(line))
print("Its eigenvalues (eV/nm^2):", row(eig(cross)))
print("Lowest eigenvalue after 0,1,2,3 updates (eV/nm^2):")
print("   BFGS:", row([eig(B_)[0] for B_ in hist_b]))
print("   SR1: ", row([eig(B_)[0] for B_ in hist_s]))
print("Final BFGS eigenvalues (eV/nm^2):", row(eig(B_bfgs)))
print("Final SR1 eigenvalues (eV/nm^2): ", row(eig(B_sr1)))
print("SR1 lowest, quadratic surface (eV/nm^2):", row([eig(B_quad)[0]]))
print("Curvature along true unstable mode (eV/nm^2):")
print(f"   BFGS {unstable @ B_bfgs @ unstable:.1f}, SR1 {unstable @ B_sr1 @ unstable:.1f}")
print(f"Overlap of SR1 and true unstable modes: {overlap:.5f}")
print("Relative secant residuals, pairs 1,2,3, BFGS:", row(res_b, 4))
print("Relative secant residuals, pairs 1,2,3, SR1: ", row(res_s, 4))
print(f"Norm of B-H (eV/nm^2): BFGS {norm(B_bfgs - H, 2):.1f}, SR1 {err_full:.1f}")
print(f"SR1 error ratio, full to half scale: {err_full / err_half:.3f}")
print(f"Largest error factor per full step: BFGS {factor_b:.3f}, SR1 {factor_s:.4f}")
print("Common search start (nm):", row(end, 4), f"; energy {energy(end):.4f} eV")
print(f"SR1 search: {count_s} steps, final energy {energy(x_s):.6f} eV")
print(f"BFGS descent: {count_b} steps, {skipped} updates skipped,",
      f"final energy {abs(energy(x_b)):.6f} eV")
print("BFGS end point (nm):", row(x_b, 4))
print("Hessian eigenvalues at minimum (eV/nm^2):", row(well_modes))
print(f"False SR1 eigenvalue at minimum: {false_low:.1f} eV/nm^2")
print(f"Gradient noise {noise} eV/nm: SR1 lowest eigenvalue mean {lows.mean():.1f},",
      f"s.d. {lows.std():.1f} eV/nm^2")
print(f"Share of noisy runs with one negative mode: {share:.3f}")
print(f"Lattice spring {k_lattice:.0f} eV/nm^2: lowest eigenvalue {eig(H4)[0]:.1f} eV/nm^2")
print(f"Barrier quantum: rigid {q_rigid / const.e * 1e3:.1f} meV,",
      f"yielding {q_soft / const.e * 1e3:.1f} meV")
print(f"Tunnelling crossover temperature: {crossover:.0f} K")
print(f"Wigner rate factor at {temperature:.0f} K: {wigner:.4f}")
print("ALL CHECKS PASSED")
```

Printed output:

```
Barrier: 2.5 eV; period along u: 0.17 nm; slope c: 0.5
k_v, k_w, initial B diagonal: 3000, 5000, 3000 eV/nm^2
Distance between neighbouring minima: 0.1901 nm
True saddle Hessian, rows (eV/nm^2):
   -957.5  -1500.0  0.0
   -1500.0  3000.0  0.0
   0.0  0.0  5000.0
Its eigenvalues (eV/nm^2): -1461.8  3504.3  5000.0
Unstable unit vector (u,v,w): -0.9479  -0.3187  -0.0000
Start point (nm): -0.0030  0.0020  0.0010
Step 1 (nm): 0.0040  -0.0040  0.0000; s.y/s.s = 2522.6 eV/nm^2
Step 2 (nm): 0.0000  0.0040  0.0040; s.y/s.s = 4000.0 eV/nm^2
Step 3 (nm): 0.0040  0.0040  0.0040; s.y/s.s = 1351.5 eV/nm^2
First pair, a,b,c over s.s (eV/nm^2): 3000.0  2522.6  3424.5
Unit-step matrix of s_i.H.s_j, rows (eV/nm^2):
   2521.2  -2250.0  -1615.7
   -2250.0  4000.0  2653.6
   -1615.7  2653.6  1347.5
Its eigenvalues (eV/nm^2): -316.4  930.0  7255.1
Lowest eigenvalue after 0,1,2,3 updates (eV/nm^2):
   BFGS: 3000.0  1314.2  1251.5  390.4
   SR1:  3000.0  -5667.7  -3592.2  -1452.0
Final BFGS eigenvalues (eV/nm^2): 390.4  2840.2  11607.8
Final SR1 eigenvalues (eV/nm^2):  -1452.0  3497.2  4990.8
SR1 lowest, quadratic surface (eV/nm^2): -1461.8
Curvature along true unstable mode (eV/nm^2):
   BFGS 2387.8, SR1 -1452.0
Overlap of SR1 and true unstable modes: 1.00000
Relative secant residuals, pairs 1,2,3, BFGS: 1.3474  1.0077  0.0000
Relative secant residuals, pairs 1,2,3, SR1:  0.0035  0.0000  0.0000
Norm of B-H (eV/nm^2): BFGS 8599.6, SR1 18.5
SR1 error ratio, full to half scale: 3.968
Largest error factor per full step: BFGS 2.551, SR1 0.0059
Common search start (nm): 0.0050  0.0060  0.0090 ; energy 2.6996 eV
SR1 search: 3 steps, final energy 2.500000 eV
BFGS descent: 12 steps, 0 updates skipped, final energy 0.000000 eV
BFGS end point (nm): -0.0850  -0.0425  -0.0000
Hessian eigenvalues at minimum (eV/nm^2): 1204.4  4253.1  5000.0
False SR1 eigenvalue at minimum: -5838.1 eV/nm^2
Gradient noise 0.1 eV/nm: SR1 lowest eigenvalue mean -1442.7, s.d. 116.0 eV/nm^2
Share of noisy runs with one negative mode: 1.000
Lattice spring 10000 eV/nm^2: lowest eigenvalue -1479.5 eV/nm^2
Barrier quantum: rigid 61.8 meV, yielding 62.1 meV
Tunnelling crossover temperature: 114 K
Wigner rate factor at 1300 K: 1.0127
ALL CHECKS PASSED
```
